\section*{Why imposed phases can break current conservation in Bogoliubov-de Gennes rings}

\section{A current that does not add up}

\textbf{Q.} I have a Bogoliubov-de Gennes (BdG) calculation for a superconducting ring of 24 sites. I imposed a pairing field of constant magnitude, with phase $0^\circ$ on the first eight sites, $120^\circ$ on the next eight and $240^\circ$ on the last eight. I then diagonalized once and filled the levels thermally. The current is $0.351\,t/\hbar$ across one of the phase steps and $0.042\,t/\hbar$ in the middle of a plateau, where $t$ is the hopping energy. Nothing changes in time. Where do the particles go?

\textbf{A.} Let us ask the Hamiltonian you diagonalized. With $c_{j\sigma}$ removing an electron of spin $\sigma$ from site $j$, it is
\begin{align}
H={}&-t\sum_{j\sigma}\left(c^\dagger_{j+1,\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{j+1,\sigma}\right)
+\sum_{j\sigma}(V_j-\mu)\,c^\dagger_{j\sigma}c_{j\sigma}\nonumber\\
&+\sum_j\left(\Delta_j c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}
+\Delta_j^*c_{j\downarrow}c_{j\uparrow}\right).
\label{eq:H}
\end{align}
Here $t>0$, the site energies $V_j$ and the chemical potential $\mu$ are real, and site indices are periodic. The number on a site is $n_j=\sum_\sigma c^\dagger_{j\sigma}c_{j\sigma}$, and its mean changes at the rate
\begin{equation}
\frac{d\langle n_j\rangle}{dt}=\frac{i}{\hbar}\langle[H,n_j]\rangle .
\label{eq:heis}
\end{equation}
(In $d/dt$ the letter $t$ is time; elsewhere it is the hopping.) We need two elementary commutators. Removing a particle lowers $n_j$ by one and adding a particle raises it by one, so
\begin{equation}
[c_{i\sigma},n_j]=\delta_{ij}c_{i\sigma},\qquad
[c^\dagger_{i\sigma},n_j]=-\delta_{ij}c^\dagger_{i\sigma}.
\label{eq:elem}
\end{equation}
The site energies commute with $n_j$ and drop out. The hopping and the pairing do not.

\textbf{Q.} Take the hopping first. I want to be sure that I have the right current operator.

\textbf{A.} Consider the bond from $i$ to $i+1$. By Eq.~\eqref{eq:elem} and the product rule for commutators,
\begin{align}
[c^\dagger_{i+1,\sigma}c_{i\sigma},n_j]&=(\delta_{ij}-\delta_{i+1,j})\,c^\dagger_{i+1,\sigma}c_{i\sigma},\\
[c^\dagger_{i\sigma}c_{i+1,\sigma},n_j]&=-(\delta_{ij}-\delta_{i+1,j})\,c^\dagger_{i\sigma}c_{i+1,\sigma}.
\end{align}
Write $z_{i\sigma}=\langle c^\dagger_{i\sigma}c_{i+1,\sigma}\rangle$. The mean of the conjugate operator is $z_{i\sigma}^*$, and $z^*-z=-2i\,\mathrm{Im}\,z$. The bond therefore contributes to Eq.~\eqref{eq:heis}
\begin{equation}
\frac{i}{\hbar}(-t)(\delta_{ij}-\delta_{i+1,j})\sum_\sigma(-2i\,\mathrm{Im}\,z_{i\sigma})
=-(\delta_{ij}-\delta_{i+1,j})\,J_i ,
\end{equation}
where
\begin{equation}
J_i=\frac{2t}{\hbar}\sum_\sigma\mathrm{Im}\langle c^\dagger_{i\sigma}c_{i+1,\sigma}\rangle .
\label{eq:J}
\end{equation}
This bond takes particles from site $i$ at the rate $J_i$ and delivers them to site $i+1$ at the same rate. So $J_i$ is the particle current from $i$ to $i+1$. For a plane wave $\propto e^{ikj}$ it is proportional to $2t\sin k/\hbar$, the group velocity in sites per unit time, which confirms the sign. Site $j$ belongs to two bonds, and all hopping together gives $-(J_j-J_{j-1})$. Hopping moves particles and creates none.

\section{The missing term}

\textbf{Q.} Then the pairing term must be responsible. What does it add?

\textbf{A.} It creates or removes two particles on the same site. From Eq.~\eqref{eq:elem},
\begin{equation}
[c^\dagger_{j\uparrow}c^\dagger_{j\downarrow},n_j]=-2c^\dagger_{j\uparrow}c^\dagger_{j\downarrow},\qquad
[c_{j\downarrow}c_{j\uparrow},n_j]=2c_{j\downarrow}c_{j\uparrow}.
\end{equation}
Define the pair amplitude $F_j=\langle c_{j\downarrow}c_{j\uparrow}\rangle$, so that $\langle c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}\rangle=F_j^*$. The contribution to Eq.~\eqref{eq:heis} is
\begin{equation}
S_j=\frac{i}{\hbar}\left(-2\Delta_jF_j^*+2\Delta_j^*F_j\right)
=\frac{2i}{\hbar}\left(2i\,\mathrm{Im}(\Delta_j^*F_j)\right)
=-\frac{4}{\hbar}\,\mathrm{Im}(\Delta_j^*F_j).
\label{eq:S}
\end{equation}
The middle step uses $w-w^*=2i\,\mathrm{Im}\,w$ with $w=\Delta_j^*F_j$. The full balance is
\begin{equation}
\frac{d\langle n_j\rangle}{dt}+J_j-J_{j-1}=S_j .
\label{eq:cont}
\end{equation}
No property of the state was used, so this holds in any state, thermal or not.

Your state is thermal. Its density matrix is a function of $H$ and commutes with it, so every $\langle n_j\rangle$ is constant and
\begin{equation}
J_j-J_{j-1}=S_j .
\label{eq:stat}
\end{equation}
The current changes along your ring because the imposed pairing field feeds particles in at some sites and takes them out at others.

\textbf{Q.} Can I see this in my numbers? My magnitude was $0.6t$, with $\mu=-0.5t$, $k_BT=0.05t$ and an impurity $V_4=0.8t$ on site 4.

\textbf{A.} Here are the sites around the step between 15 and 16. The phase of $\Delta_j$ is $\phi_j$, and $S_j$ is computed from Eq.~\eqref{eq:S}, separately from the currents.
\begin{center}
\begin{tabular}{cccc}
$j$ & $\phi_j$ & $S_j$ $(t/\hbar)$ & $J_j$ $(t/\hbar)$\\
11 & $120^\circ$ & $-0.0101$ & 0.0418\\
12 & $120^\circ$ & $0.0088$ & 0.0506\\
13 & $120^\circ$ & $0.0350$ & 0.0856\\
14 & $120^\circ$ & $0.0805$ & 0.1662\\
15 & $120^\circ$ & $0.1848$ & 0.3510\\
16 & $240^\circ$ & $-0.1850$ & 0.1659
\end{tabular}
\end{center}
At site 15 the current rises by $0.3510-0.1662=0.1848$, which is $S_{15}$. From site 12 to site 15 the sources add up to $0.0088+0.0350+0.0805+0.1848=0.3091$, and the current rises by $0.3510-0.0418=0.3092$; the last digit is rounding. Most of the current that crosses the step was injected within four sites of it, and removal begins at site 16.

\textbf{Q.} My total particle number was steady. I took that as a sign that all was well.

\textbf{A.} It could not have warned you. Sum Eq.~\eqref{eq:stat} around the ring: each $J_j$ appears once with a plus sign and once with a minus sign, so
\begin{equation}
\sum_jS_j=0
\end{equation}
for any imposed $\Delta_j$. In your run the sum is $2\times10^{-16}\,t/\hbar$, while single sources reach $0.2\,t/\hbar$. A useful check has to be local: compare the currents on different bonds.

\section{What the source means}

\textbf{Q.} Electrons do not appear from nowhere in my sample. What is the source, physically?

\textbf{A.} In Eq.~\eqref{eq:H} the field $\Delta_j$ is a given number, unaffected by the electrons. It acts as an external reservoir of pairs attached to site $j$. To see the exchange, write $\Delta_j=|\Delta_j|e^{i\phi_j}$ and $F_j=-|F_j|e^{i\chi_j}$. The minus sign is chosen so that $\chi_j=\phi_j$ will describe an attractive superconductor. Then
\begin{equation}
\Delta_j^*F_j=-|\Delta_j||F_j|e^{i(\chi_j-\phi_j)},\qquad
S_j=\frac{4}{\hbar}|\Delta_j||F_j|\sin(\chi_j-\phi_j).
\label{eq:jos}
\end{equation}
This has the form of a Josephson current between the reservoir, with phase $\phi_j$, and the electrons on the site, with phase $\chi_j$. For a mismatch between $0$ and $180^\circ$ particles enter the ring. They flow from the smaller phase to the larger, as they do along your ring.

At site 15 the mismatch $\chi_j-\phi_j$ is $+18.4^\circ$, and at site 16 it is $-18.5^\circ$. The electrons near the step have a smoother phase than the one you prescribed: about $138^\circ$ and $222^\circ$ instead of $120^\circ$ and $240^\circ$. The reservoir on one side supplies particles and the one on the other side absorbs them.

\textbf{Q.} So I am holding the phase in a position where it does not want to be?

\textbf{A.} Yes, and the torque can be calculated. Let $\Omega=-k_BT\ln\mathrm{Tr}\,e^{-H/k_BT}$ be the grand potential at fixed $\Delta_j$. Differentiating the trace gives $\partial\Omega/\partial\phi_j=\langle\partial H/\partial\phi_j\rangle$, because the operators may be reordered cyclically under the trace. Since $\partial\Delta_j/\partial\phi_j=i\Delta_j$,
\begin{equation}
\frac{\partial\Omega}{\partial\phi_j}=i\Delta_jF_j^*-i\Delta_j^*F_j
=i\left(-2i\,\mathrm{Im}(\Delta_j^*F_j)\right)=2\,\mathrm{Im}(\Delta_j^*F_j).
\end{equation}
Comparison with Eq.~\eqref{eq:S} gives
\begin{equation}
S_j=-\frac{2}{\hbar}\frac{\partial\Omega}{\partial\phi_j}.
\label{eq:torque}
\end{equation}
A site has no source when $\Omega$ is stationary with respect to its phase. Turning all phases together does not change $\Omega$, because the common phase can be absorbed into the operators $c_{j\sigma}$. That symmetry forces the sum of the torques to vanish, and leaves the individual torques free.

The current has a similar expression. Give one bond a phase $a_i$, so that its hopping term is $-t(e^{ia_i}c^\dagger_{i+1,\sigma}c_{i\sigma}+\mathrm{h.c.})$. At $a_i=0$,
\begin{equation}
\frac{\partial\Omega}{\partial a_i}=-it\sum_\sigma(z_{i\sigma}^*-z_{i\sigma})
=-2t\sum_\sigma\mathrm{Im}\,z_{i\sigma}=-\hbar J_i .
\end{equation}
This checks each current by itself, including a constant circulating part, to which the differences in Eq.~\eqref{eq:stat} are blind. The numerical check confirms both derivatives by finite differences of $\Omega$ on your ring.

\section{How self-consistency removes it}

\textbf{Q.} Real electrons attract each other and have no such reservoir. Where did the conservation law get lost?

\textbf{A.} In fixing $\Delta_j$ without asking the electrons. Suppose that the pairing comes from an on-site attraction $-Un_{j\uparrow}n_{j\downarrow}$ with $U>0$. This is built from number operators, so it commutes with every $n_j$: the interacting model has hopping currents and no source.

To obtain BdG, reorder the interaction. Moving $c_{j\uparrow}$ to the far right takes it past two operators of opposite spin, which gives two minus signs. Starting from $n_{j\uparrow}n_{j\downarrow}=c^\dagger_{j\uparrow}c_{j\uparrow}c^\dagger_{j\downarrow}c_{j\downarrow}$, the two signs cancel and we have
\begin{equation}
-Un_{j\uparrow}n_{j\downarrow}=-U\,c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}c_{j\downarrow}c_{j\uparrow}.
\end{equation}
Now set $c_{j\downarrow}c_{j\uparrow}=F_j+\delta_j$, where $\delta_j$ is the fluctuation about the mean, and drop $\delta_j^\dagger\delta_j$. With $\delta_j$ written out again, the rest is
\begin{equation}
-U\left(F_j\,c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}
+F_j^*\,c_{j\downarrow}c_{j\uparrow}-|F_j|^2\right).
\end{equation}
Comparison with Eq.~\eqref{eq:H} identifies
\begin{equation}
\Delta_j=-UF_j .
\label{eq:gap}
\end{equation}
This is the self-consistency condition, or gap equation. It makes $\Delta_j^*F_j=-U|F_j|^2$ real, so $S_j=0$ on every site. The mean-field treatment can also shift the site energies by a Hartree term. That shift is real, commutes with $n_j$ and adds no source. It is left out of your calculation and of mine. It does change the site energies, so the gaps and currents quoted below, and the state the iteration reaches, refer to the model without it. At $U=3t$ the shift, $-U\langle n_j\rangle/2$, is comparable to or larger than the hopping. Including it can change the filling, weaken the gap at the impurity and remove the phase winding found below, together with its current.

\textbf{Q.} Does this need equilibrium? I may want to drive the ring later.

\textbf{A.} It does not. Equation~\eqref{eq:cont} holds in any state, so if $\Delta_j(t)=-UF_j(t)$ at each instant, the source vanishes at each instant. The density may then change, but through currents alone.

This can be tested away from BdG equilibrium. In the complete many-electron space of a three-site ring, take a random state, evolve it for a very short time and measure $d\langle n_j\rangle/dt+J_j-J_{j-1}$. With a random imposed $\Delta_j$ the largest imbalance is $0.54\,t/\hbar$, and Eq.~\eqref{eq:S} reproduces it to $2\times10^{-10}\,t/\hbar$. With $\Delta_j=-UF_j$ taken from that state, or with the full interaction in place of the pairing term, the imbalance is below $10^{-10}\,t/\hbar$, the level of the numerical error.

\textbf{Q.} What happens to my ring if I iterate the gap equation?

\textbf{A.} Take $U=3t$ and start from your three plateaus. Each update replaces $\Delta_j$ by $-UF_j$, so the new phase is the $\chi_j$ that the electrons preferred in the previous round. The difference between the largest and smallest bond current develops as follows.
\begin{center}
\begin{tabular}{cc}
updates & current spread $(t/\hbar)$\\
0 & 0.33\\
5 & 0.13\\
20 & 0.015\\
100 & 0.0010\\
300 & $5\times10^{-6}$
\end{tabular}
\end{center}
After 716 updates $\Delta_j$ has stopped changing to within the tolerance of $10^{-11}t$. The current is $0.1286\,t/\hbar$ on every bond, with a spread of $10^{-10}\,t/\hbar$. The late stage is much slower than the first twenty updates. I have not analysed the modes of the iteration that set this slower rate.

For $t=0.1$~eV, a round value, the unit $et/\hbar$ is $24.34\ \mu$A, and the electric current has magnitude $0.1286\times24.34\ \mu\mathrm{A}=3.13\ \mu$A. This only converts units. The same $t$ gives a gap near 94~meV and a temperature near 58~K, so these are strong-coupling model parameters and do not describe a conventional superconductor.

\textbf{Q.} Why does any current survive? I expected relaxed phases to become equal.

\textbf{A.} Your plateaus advance the phase by $3\times120^\circ=360^\circ$ around the ring. The converged solution still has this winding of one turn, so its phases cannot all be equal. It is a self-consistent state that the iteration reached from your start, and it is not the state of lowest energy. The solution without winding carries no current and lies lower in $\Omega+\sum_j|\Delta_j|^2/U$, by about $0.2t$, or $4k_BT$. In the full interacting model, whose Hamiltonian is real when no flux threads the ring, the thermal current is zero. The surviving current belongs to a metastable mean-field state.

Nor is its phase gradient uniform. Far from the impurity the phase advances by $14.6^\circ$ per bond. On the two bonds that touch the impurity it advances by $20.1^\circ$, and $|\Delta_4|$ is $0.77t$ instead of the $0.94t$ found far away. Phase and magnitude adjust from site to site, and the current is the same everywhere.

\section{Is the gap equation really required?}

\textbf{Q.} So a BdG current is conserved only when the gap equation is solved?

\textbf{A.} That is too strong. By Eq.~\eqref{eq:stat}, a stationary current is uniform if and only if $\mathrm{Im}(\Delta_j^*F_j)=0$ on every site. Where neither factor vanishes, Eq.~\eqref{eq:jos} turns this into $\chi_j-\phi_j=0$ or $180^\circ$. It is a condition on phases. The gap equation also fixes the magnitude, so it is sufficient and not necessary.

A clean ring, $V_j=0$, with $\Delta_j=Ae^{iqj}$ and $q=2\pi/24$ shows the difference. Shift every electron by one site and change its phase:
\begin{equation}
c_{j\sigma}\to e^{-iq/2}c_{j+1,\sigma}.
\end{equation}
The hopping contains one $c^\dagger$ and one $c$, so the phases cancel. The pair creation term becomes
\begin{equation}
Ae^{iqj}c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}\to
Ae^{iq(j+1)}c^\dagger_{j+1,\uparrow}c^\dagger_{j+1,\downarrow},
\end{equation}
which is the term already present at site $j+1$. The Hamiltonian is unchanged, so all bonds carry the same thermal current, for any $A$. With $A=0.6t$ that current is $0.145\,t/\hbar$, uniform to $10^{-15}\,t/\hbar$, although $-UF_j$ differs from $\Delta_j$ by 23\% of $\Delta_j$.

\textbf{Q.} That is a symmetry argument. My ring has an impurity.

\textbf{A.} Then relax the phases alone. Keep $|\Delta_j|=0.6t$ on all sites and at each update replace only $\phi_j$ by $\chi_j$. At convergence the mismatch is zero, and so is the source. The current is $0.140\,t/\hbar$ on every bond, with the impurity in place. Yet the gap equation is violated by up to 33\% of $\Delta_j$, and the current is 9\% above the self-consistent $0.1286\,t/\hbar$.

A uniform current therefore shows only that $\chi_j-\phi_j$ is $0$ or $180^\circ$ wherever $\Delta_j$ and $F_j$ are non-zero. It does not show that the gap, or the value of the current, is right for your $U$.

\textbf{Q.} Could I save the iteration and average my original currents over the bonds?

\textbf{A.} The average of your 24 imposed-phase currents is $0.124\,t/\hbar$, about 3\% below the self-consistent value. I have no argument that it must come so close, and your imposed magnitude was different too. I would not rely on it in another geometry.

\textbf{Q.} Is there a case in which I should keep the source?

\textbf{A.} Yes, when the reservoir exists. If each site touches a large superconductor whose phase is held externally, and if that contact can be represented by a fixed $\Delta_j$, then $S_j$ is a current through the contact. It belongs in the current balance, and the current along the ring has no reason to be uniform. If the pairing arises within the ring, no wire carries $S_j$, and a non-zero value says that the phase profile has not been relaxed, provided that the gap equation and the currents are summed over the same set of levels. If the sum for $\Delta_j$ is cut off in energy while $F_j$ and $J_j$ use the whole spectrum, then $\Delta_j\neq-UF_j$ even at convergence, and in a non-uniform ring a source can remain.

Within the isolated-ring model, then, iterate Eq.~\eqref{eq:gap} and watch both its residual and the spread of the bond currents. This remains mean-field theory: the fluctuations dropped before Eq.~\eqref{eq:gap} are missing, I have not estimated their size for your ring, and conserving the current does not restore them.

\section*{Computed results}
\begin{verbatim}
Ring: 24 sites; U = 3.0 t, mu = -0.5 t, kT = 0.05 t
Impurity: 0.8 t on site 4; imposed |Delta| = 0.6 t
Three-site Fock space, random state (t/hbar):
  largest source, imposed Delta: 0.5422
  error of source formula: 2.0e-10
  imbalance with Delta = -U F: 9.0e-11
  imbalance with full interaction: 7.9e-11
  thermal BdG vs Fock, max error (F; J in t/hbar): 1.1e-15
phi, chi-phi, phi_sc in deg; S, J, J_sc in t/hbar; D_sc=|Delta| in t
site   phi chi-phi       S       J    D_sc  phi_sc    J_sc
   0     0  -17.89 -0.1782  0.1671  0.9349    0.00  0.1286
   1     0   -9.31 -0.0872  0.0799  0.9434   14.41  0.1286
   2     0   -2.98 -0.0291  0.0508  0.9147   29.79  0.1286
   3     0   -1.51 -0.0164  0.0344  0.9884   42.71  0.1286
   4     0    0.87  0.0077  0.0421  0.7698   62.81  0.1286
   5     0    4.57  0.0502  0.0923  0.9884   82.92  0.1286
   6     0    7.72  0.0696  0.1619  0.9147   95.83  0.1286
   7     0   19.95  0.2029  0.3648  0.9434  111.22  0.1286
   8   120  -19.31 -0.1919  0.1729  0.9349  125.62  0.1286
   9   120   -9.04 -0.0837  0.0892  0.9374  140.34  0.1286
  10   120   -3.66 -0.0373  0.0519  0.9369  154.96  0.1286
  11   120   -1.00 -0.0101  0.0418  0.9370  169.61  0.1286
  12   120    0.87  0.0088  0.0506  0.9370  184.25  0.1286
  13   120    3.44  0.0350  0.0856  0.9370  198.89  0.1286
  14   120    8.69  0.0805  0.1662  0.9370  213.53  0.1286
  15   120   18.43  0.1848  0.3510  0.9370  228.17  0.1286
  16   240  -18.46 -0.1850  0.1659  0.9370  242.81  0.1286
  17   240   -8.70 -0.0805  0.0854  0.9370  257.45  0.1286
  18   240   -3.50 -0.0356  0.0498  0.9370  272.09  0.1286
  19   240   -0.92 -0.0093  0.0405  0.9370  286.74  0.1286
  20   240    0.85  0.0087  0.0492  0.9370  301.38  0.1286
  21   240    3.43  0.0348  0.0840  0.9370  316.02  0.1286
  22   240    8.51  0.0789  0.1629  0.9369  330.66  0.1286
  23   240   18.17  0.1824  0.3453  0.9374  345.29  0.1286
Imposed: J at step 15-16 = 0.3510 t/hbar
Imposed: J at mid-plateau 11-12 = 0.0418 t/hbar
Imposed: sum of all sources = 2.2e-16 t/hbar
Imposed: error of J_j - J_(j-1) = S_j: 8.4e-16 t/hbar
Error of S = -2 dOmega/dphi: 1.9e-10 t/hbar
Error of J = -dOmega/da: 2.4e-09 t/hbar
Current spread after 0 updates: 3.304e-01 t/hbar
Current spread after 5 updates: 1.338e-01 t/hbar
Current spread after 20 updates: 1.492e-02 t/hbar
Current spread after 100 updates: 9.967e-04 t/hbar
Current spread after 300 updates: 5.240e-06 t/hbar
Updates to convergence: 716
Self-consistent: J = 0.12860 t/hbar, spread 9.5e-11
Phase-only: J = 0.14003 t/hbar, spread 7.5e-11
Phase-only: largest relative gap error = 0.331
Clean helix: J = 0.14481 t/hbar, spread 1.0e-15
Clean helix: relative gap error = 0.232
For t = 0.1 eV: self-consistent e*J = 3.130 microampere
\end{verbatim}
